**Band order, orbital character and hole mobility in strained GaN**

The program examines a six-band model of wurtzite GaN in which tensile in-plane strain lifts the $Z$ orbital above $X$ and $Y$; `cf` is the crystal-field energy, `so` the spin-orbit splitting, `G` the acoustic scattering strength and `R` the orbital-resolved density of states. It asserts the zone-centre levels, the crossing strain, the band-edge masses, the elastic relaxation and the orbital algebra of shear scattering against separate numerical evaluations. It also asserts that the transport solver agrees with the closed one-band acoustic mobility within 3%, and that sampled scattering rates at 2% strain agree with an explicit three-dimensional energy-shell sum within 6%; the output shows differences of about 0.2% and 0.08%. At 2% strain the lifted band has edge masses of 1.98 $m_0$ in the plane and 0.17 $m_0$ along c. The c-axis mobility rises by factors of 9 to 19, depending on the phonon coupling. The in-plane mobility is unchanged for hydrostatic coupling and doubles for shear coupling. With an equal mix of couplings, 2% compression raises the in-plane mobility about as much as 2% tension. These mobilities include acoustic scattering only; polar-optical and impurity scattering are added in separate spherical-mass estimates. The absolute acoustic mobility scale is calibrated to 30 cm²/Vs in the unstrained plane.

## Numerical check

```python
"""
Result under test: tensile in-plane strain reverses the GaN crystal-field order
and lifts the Z-orbital valence band. That band is light along c but HEAVY in
the plane. The c-axis mobility rises strongly; the in-plane mobility is a
contest between a heavier mass and fewer final states for scattering.

Symbols: X,Y,Z are p orbitals (Z along c); cf is the energy of X,Y above Z;
so is the spin-orbit splitting; L1,M1,M2,L2,M3,N2 are band curvatures in units
of hbar^2/(2 m0); G is the acoustic scattering strength in eV^2 angstrom^3.
R(E) is the orbital-resolved density of states. Energies eV, lengths angstrom.
"""
from itertools import product
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

KIN = c.hbar**2 / (2 * c.m_e) / c.e * 1e20
HBAR = c.hbar / c.e
KB = c.k / c.e
T0 = 300.0
# Rough typical GaN parameters, rounded
CURV = (-5.5, -0.5, -0.5, -5.9, -0.5, -4.5)   # L1, M1, M2, L2, M3, N2
CF0, SO = 0.020, 0.017
D3, D4 = 6.0, -3.0
C11, C12, C13, C33 = 390.0, 145.0, 105.0, 400.0   # GPa
MU_REF = 30.0                                      # cm2/Vs, calibration

# Orbital and spin matrices
Lmat = np.zeros((3, 3, 3), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    Lmat[i, j, k], Lmat[i, k, j] = -1j, 1j
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(Lmat[i], PAULI[i]) for i in range(3))
r2 = np.sqrt(2)
TO_LZ = np.kron(np.array([[-1/r2, 0, 1/r2], [-1j/r2, 0, -1j/r2], [0, 1, 0]]),
                np.eye(2))
JZ = np.array([1.5, 0.5, 0.5, -0.5, -0.5, -1.5])


def hamiltonian(k, cf, so=SO, curv=CURV):
    """6x6 electron Hamiltonian for an array of wave vectors (..., 3)."""
    L1, M1, M2, L2, M3, N2 = curv
    x, y, z = np.moveaxis(np.asarray(k, float), -1, 0)
    h = np.zeros(x.shape + (3, 3), complex)
    h[..., 0, 0] = L1*x*x + M1*y*y + M2*z*z
    h[..., 1, 1] = M1*x*x + L1*y*y + M2*z*z
    h[..., 2, 2] = M3*(x*x + y*y) + L2*z*z
    h[..., 0, 1] = h[..., 1, 0] = (L1 - M1)*x*y
    h[..., 0, 2] = h[..., 2, 0] = N2*x*z
    h[..., 1, 2] = h[..., 2, 1] = N2*y*z
    h *= KIN
    h[..., 0, 0] += cf
    h[..., 1, 1] += cf
    full = np.einsum('...ij,st->...isjt', h, np.eye(2))
    return full.reshape(x.shape + (6, 6)) + so/3*LS


def crystal_field(strain):
    return CF0 + D3*(-2*C13/C33*strain) + 2*D4*strain


# Coupling matrices: hydrostatic, five shear components, equal mix
def sym(i, j):
    q = np.zeros((3, 3))
    q[i, j] = q[j, i] = 1/r2
    return q


QUINTET = [np.sqrt(0.6)*q for q in (
    sym(0, 1), sym(0, 2), sym(1, 2), np.diag([1., -1., 0.])/r2,
    np.diag([-1., -1., 2.])/np.sqrt(6))]
HYDRO = [np.eye(6)]
SHEAR = [np.kron(q, np.eye(2)) for q in QUINTET]
COUPLINGS = {'hydrostatic': HYDRO, 'shear': SHEAR,
             'equal mix': [d/r2 for d in HYDRO + SHEAR]}

NK, KMAX, ECUT, DE = 160, 0.45, 0.36, 0.004


def bands(cf, so=SO, curv=CURV):
    """Hole states on an axial grid and orbital-resolved density of states."""
    t = (np.arange(NK) + 0.5)/NK
    k1, dk1 = KMAX*t**1.5, KMAX*1.5*np.sqrt(t)/NK
    kp, kz = [a.ravel() for a in np.meshgrid(k1, k1, indexing='ij')]
    dp, dz = [a.ravel() for a in np.meshgrid(dk1, dk1, indexing='ij')]
    k = np.stack([kp, 0*kp, kz], axis=1)
    e, v = np.linalg.eigh(hamiltonian(k, cf, so, curv))
    top = np.linalg.eigvalsh(hamiltonian(np.zeros(3), cf, so, curv))[-1]
    hole = top - e
    vel = []
    for axis in (0, 2):
        step = np.zeros(3)
        step[axis] = 0.01
        dh = (hamiltonian(k + step, cf, so, curv)
              - hamiltonian(k - step, cf, so, curv))/0.02
        vel.append(-(v.conj()*(dh @ v)).sum(axis=1).real)
    sel = hole < ECUT

    def spread(a):
        return np.broadcast_to(a[:, None], hole.shape)[sel]

    w, dp, dz = spread(kp*dp*dz/(2*np.pi**2)), spread(dp), spread(dz)
    h, vp, vz = hole[sel], vel[0][sel], vel[1][sel]
    psi = np.swapaxes(TO_LZ.conj().T @ v, 1, 2)[sel]
    nb = int(ECUT/DE) + 3
    R = np.zeros((nb, 6, 6), complex)
    for a, b in product((-1/3, 0, 1/3), repeat=2):   # subcells smooth R(E)
        idx = np.clip((h + a*vp*dp + b*vz*dz)/DE, 0, nb - 1).astype(int)
        for i, j in product(range(6), repeat=2):
            if JZ[i] == JZ[j]:                       # azimuthal average
                val = w*psi[:, i]*psi[:, j].conj()/9
                R[:, i, j] += (np.bincount(idx, val.real, nb)
                               + 1j*np.bincount(idx, val.imag, nb))
    return dict(h=h, vp=vp, vz=vz, w=w, psi=psi, R=R/DE)


def scatter_matrix(R, coupling):
    ds = [TO_LZ.conj().T @ d @ TO_LZ for d in coupling]
    return sum(d @ R @ d.conj().T for d in ds)


def mobility(b, coupling, G, T=T0, extra=None):
    """In-plane and c-axis mobility in cm2/Vs; extra(h) is hbar/tau in eV."""
    W = scatter_matrix(b['R'], coupling)
    idx = (b['h'].clip(0)/DE).astype(int)
    wp = (W[idx] @ b['psi'][:, :, None])[:, :, 0]
    width = 2*np.pi*G*(b['psi'].conj()*wp).sum(axis=1).real
    if extra is not None:
        width = width + extra(b['h'])
    f = b['w']*np.exp(-b['h']/(KB*T))
    unit = 1e-16/HBAR/(KB*T)/f.sum()
    return np.array([(f*b['vp']**2/2/width).sum(),
                     (f*b['vz']**2/width).sum()])*unit


def thermal(b, T=T0):
    """Thermal inverse masses (in-plane, c) in 1/m0 and N_v in cm^-3."""
    f = b['w']*np.exp(-b['h']/(KB*T))
    s = 2*KIN*KB*T*f.sum()
    return (f*b['vp']**2).sum()/2/s, (f*b['vz']**2).sum()/s, f.sum()*1e24


# ---- Test: conduction-band repulsion acts only along the orbital's lobe
EP, EG, small = 18.0, 3.4, 1e-3
h4 = np.diag([EG, 0., 0., 0.]) + KIN*small**2*np.eye(4)
h4[0, 3] = h4[3, 0] = np.sqrt(EP*KIN)*small
lev4 = np.linalg.eigvalsh(h4)/(KIN*small**2)
lobe = lev4[0]
assert abs(lobe - (1 - EP/EG)) < 1e-3 and np.allclose(lev4[1:3], 1, atol=1e-5)

# ---- Test: axial symmetry of the band matrix
k_a = np.array([0.12, 0, 0.07])
k_b = np.array([0.12*np.cos(0.7), 0.12*np.sin(0.7), 0.07])
assert np.allclose(np.linalg.eigvalsh(hamiltonian(k_a, CF0)),
                   np.linalg.eigvalsh(hamiltonian(k_b, CF0)), atol=1e-10)

# ---- Test: free-surface strain and stored energy by minimization
EPS = 0.02


def elastic(ez):
    return (C11 + C12)*EPS**2 + 2*C13*EPS*ez + C33*ez**2/2


relaxed = minimize_scalar(elastic, bounds=(-0.1, 0.1), method='bounded',
                          options={'xatol': 1e-10})
MBI = C11 + C12 - 2*C13**2/C33
assert abs(relaxed.x + 2*C13/C33*EPS) < 1e-6
assert abs(relaxed.fun - MBI*EPS**2) < 1e-6

# ---- Test: zone-centre levels and the strain where the order reverses
s = SO/3
for strain in (0.0, EPS):
    d = crystal_field(strain)
    root = np.sqrt(((d - s)/2)**2 + 2*s*s)
    formula = np.sort(np.repeat([d + s, (d - s)/2 + root, (d - s)/2 - root], 2))
    assert np.allclose(np.linalg.eigvalsh(hamiltonian(np.zeros(3), d)), formula)


def order_gap(strain):
    m = TO_LZ.conj().T @ hamiltonian(np.zeros(3), crystal_field(strain)) @ TO_LZ
    return np.linalg.eigvalsh(m[1:5, 1:5])[-1] - m[0, 0].real


eps_cross = brentq(order_gap, -0.01, 0.02)
assert abs(eps_cross - CF0/(2*C13/C33*D3 - 2*D4)) < 1e-8

# ---- Test: band-edge masses from finite differences and from Z weight
edge = {}
for strain in (0.0, EPS):
    d = crystal_field(strain)
    e0, v0 = np.linalg.eigh(hamiltonian(np.zeros(3), d))
    pz = (abs(v0[4:, -1])**2).sum()
    num = [(e0[-1] - np.linalg.eigvalsh(hamiltonian(q, d))[-1])/(KIN*small**2)
           for q in ([small, 0, 0], [0, 0, small])]
    L1, M1, M2, L2, M3, N2 = CURV
    law = [-pz*M3 - (1 - pz)*(L1 + M1)/2, -pz*L2 - (1 - pz)*M2]
    assert np.allclose(num, law, rtol=0.01)
    edge[strain] = (pz, 1/num[0], 1/num[1])
assert edge[EPS][1] > edge[0.0][1] and edge[EPS][2] < edge[0.0][2]

# ---- Test: away from the edge two in-plane branches are heavy, one is light
kb, dk = 0.25, 1e-4
branch = -(np.linalg.eigvalsh(hamiltonian([kb + dk, 0, 0], CF0))
           - np.linalg.eigvalsh(hamiltonian([kb - dk, 0, 0], CF0)))
branch = branch[::-2]/(2*dk)/(2*KIN*kb)
assert branch[0] < 0.8 and branch[1] < 0.8 and branch[2] > 4

# ---- Test: orbital algebra of shear scattering
rng = np.random.default_rng(1)
A = rng.normal(size=(3, 3))
A = A + A.T
assert np.allclose(sum(q @ A @ q for q in QUINTET),
                   0.3*np.trace(A)*np.eye(3) + 0.1*A)

# ---- Test: solver against the closed one-band acoustic mobility
one = bands(-5.0, 0.0, (-1, -1, -1, -1, -1, 0))
mu_one = mobility(one, HYDRO, 1.0)
G_SI = c.e**2*1e-30
mu_closed = (2*np.sqrt(2*np.pi)*c.e*c.hbar**4*1e4
             / (3*c.m_e**2.5*np.sqrt(c.k*T0)*G_SI))
assert np.allclose(mu_one, mu_closed, rtol=0.03)   # finite energy bins

# ---- Band calculations for the example
STRAINS = (-0.02, 0.0, 0.005, 0.01, EPS)
B = {e: bands(crystal_field(e)) for e in STRAINS}

# ---- Test: grid rates against an explicit 3D energy-shell sum
E_SHELL, cfs = 0.050, crystal_field(EPS)
top_s = np.linalg.eigvalsh(hamiltonian(np.zeros(3), cfs))[-1]
shell = []
for u, wu in zip(*np.polynomial.legendre.leggauss(40)):
    ray = np.array([np.sqrt(1 - u*u), 0, u])

    def hole_energy(q):
        return top_s - np.linalg.eigvalsh(hamiltonian(q*ray, cfs))[-1]

    q0 = brentq(lambda q: hole_energy(q) - E_SHELL, 1e-4, KMAX)
    slope = (hole_energy(q0 + 1e-5) - hole_energy(q0 - 1e-5))/2e-5
    for phi in np.arange(8)*np.pi/4:
        kvec = q0*np.array([ray[0]*np.cos(phi), ray[0]*np.sin(phi), u])
        shell.append((kvec, wu*np.pi/4*q0**2/slope/(2*np.pi)**3))
ks = np.array([p[0] for p in shell])
ws = np.array([p[1] for p in shell])
vs = np.linalg.eigh(hamiltonian(ks, cfs))[1][:, :, -2:]
vel_s = []
for axis in range(3):
    st = np.zeros(3)
    st[axis] = 0.01
    dh = (hamiltonian(ks + st, cfs) - hamiltonian(ks - st, cfs))/0.02
    vel_s.append(-np.einsum('pi,pij,pj->p', vs[:, :, 0].conj(), dh,
                            vs[:, :, 0]).real)
vel_s = np.array(vel_s).T
shell_error, in_scatter = 0.0, 0.0
for coupling in (HYDRO, SHEAR):
    Wb = scatter_matrix(B[EPS]['R'], coupling)[int(E_SHELL/DE + 1e-9)]
    # out-scattering rate of every shell state by the explicit sum
    m2 = sum((abs(np.einsum('pi,ij,qjs->pqs', vs[:, :, 0].conj(), d, vs))**2
              ).sum(axis=2) for d in coupling)
    out = m2 @ ws
    for n0 in (3, 83, 150):
        psi0 = TO_LZ.conj().T @ vs[n0, :, 0]
        grid = (psi0.conj() @ Wb @ psi0).real
        shell_error = max(shell_error, abs(grid/out[n0] - 1))
        flow = (m2[n0]*ws/out) @ vel_s
        scale = (m2[n0]*ws/out) @ np.linalg.norm(vel_s, axis=1)
        in_scatter = max(in_scatter, np.linalg.norm(flow)/scale)
assert shell_error < 0.06          # energy bins and finite k grid
assert in_scatter < 1e-6

# ---- Mobilities, calibrated once per coupling in the unstrained film
G, MU = {}, {}
for name, coupling in COUPLINGS.items():
    G[name] = mobility(B[0.0], coupling, 1.0)[0]/MU_REF
    MU[name] = {e: mobility(B[e], coupling, G[name]) for e in STRAINS}
TH = {e: thermal(B[e]) for e in STRAINS}
assert TH[EPS][0] < TH[0.0][0]     # in-plane thermal mass becomes heavier
assert TH[EPS][1] > TH[0.0][1]     # c-axis thermal mass becomes lighter
assert TH[EPS][2] < TH[0.0][2]     # fewer thermally accessible states
assert all(m[EPS][1] > 2*m[0.0][1] for m in MU.values())
assert MU['shear'][EPS][0] > MU['shear'][0.0][0]

# ---- Neglected scattering: polar-optical and ionized-impurity estimates
HA = c.physical_constants['Hartree energy in eV'][0]
A0 = c.physical_constants['Bohr radius'][0]*100
W_LO, EPS_INF, EPS_S, N_ION, P_HOLE = 0.091, 5.3, 9.5, 1e18, 5e17
POLAR = 1/EPS_INF - 1/EPS_S
KAPPA2 = 4*np.pi*P_HOLE*A0**3/(EPS_S*KB*T0/HA)
N_LO = 1/np.expm1(W_LO/(KB*T0))


def polar_width(h, m):
    E, w = np.maximum(h, 1e-6)/HA, W_LO/HA
    k, ka = np.sqrt(2*m*E), np.sqrt(2*m*(E + w))
    ke = np.sqrt(2*m*np.maximum(E - w, 0))
    logs = (N_LO*np.log((ka + k)/(ka - k))
            + (N_LO + 1)*np.log((k + ke)/(k - ke)))
    return w*POLAR*m/k*logs*HA


def impurity_width(h, m):
    k = np.sqrt(2*m*np.maximum(h, 1e-6)/HA)
    b = 4*k*k/KAPPA2
    return (2*np.pi*N_ION*A0**3*m/(EPS_S**2*k**3)
            * (np.log1p(b) - b/(1 + b))*HA)


h_t, m_t = 0.12, 1.0
k_t = np.sqrt(2*m_t*h_t/HA)
direct = 0.0
for occ, de in ((N_LO, W_LO), (N_LO + 1, -W_LO)):
    kf = np.sqrt(2*m_t*(h_t + de)/HA)
    ang = quad(lambda x: 1/(k_t**2 + kf**2 - 2*k_t*kf*x), -1, 1)[0]
    direct += occ*2*np.pi*2*np.pi*W_LO/HA*POLAR*m_t*kf/(4*np.pi**2)*ang*HA
assert abs(direct/polar_width(h_t, m_t) - 1) < 1e-6
ang = quad(lambda x: (1 - x)*(4*np.pi/EPS_S/(2*k_t**2*(1 - x) + KAPPA2))**2,
           -1, 1, epsabs=0, epsrel=1e-9, limit=200)[0]
direct = 2*np.pi*N_ION*A0**3*m_t*k_t/(4*np.pi**2)*ang*HA
assert abs(direct/impurity_width(h_t, m_t) - 1) < 1e-6

MIX = COUPLINGS['equal mix']
POP, ALL, HOT = {}, {}, {}
for e in (0.0, EPS):
    m = 3/(2*TH[e][0] + TH[e][1])
    POP[e] = mobility(B[e], MIX, G['equal mix'],
                      extra=lambda h: polar_width(h, m))
    ALL[e] = mobility(B[e], MIX, G['equal mix'],
                      extra=lambda h: polar_width(h, m) + impurity_width(h, m))
    HOT[e] = mobility(B[e], MIX, G['equal mix']*425/T0, T=425.0)
GAMMA_S = 2.0                                  # J/m2, rough surface energy
h_crack = 2*GAMMA_S/(MBI*1e9*EPS**2)*1e9

# ---- Output
print(f"Inputs: L1,M1,M2,L2,M3,N2 = {CURV} hbar^2/2m0")
print(f"Crystal field {CF0:.3f} eV, spin-orbit {SO:.3f} eV, D3 {D3} eV, D4 {D4} eV")
print(f"C11,C12,C13,C33 = {C11:.0f},{C12:.0f},{C13:.0f},{C33:.0f} GPa; T = {T0:.0f} K")
print(f"s-p model: Ep {EP} eV, Eg {EG} eV, curvature along lobe {lobe:.2f} hbar^2/2m0")
print(f"Strain at order reversal: {100*eps_cross:.3f} %")
for e in (0.0, EPS):
    print(f"Strain {100*e:.1f} %: crystal field {crystal_field(e):.4f} eV, "
          f"top-state Z weight {edge[e][0]:.4f}")
    print(f"  band-edge mass: in-plane {edge[e][1]:.3f} m0, c-axis {edge[e][2]:.3f} m0")
print("Unstrained in-plane inverse masses at k=0.25/angstrom: "
      + ", ".join(f"{x:.2f}" for x in branch) + " 1/m0")
for e in (0.0, EPS):
    print(f"Strain {100*e:.1f} %: thermal inverse mass in-plane {TH[e][0]:.3f}, "
          f"c-axis {TH[e][1]:.3f} 1/m0; Nv {TH[e][2]:.2e} cm^-3")
print(f"Ratios at 2 %: inverse mass in-plane {TH[EPS][0]/TH[0.0][0]:.3f}, "
      f"c-axis {TH[EPS][1]/TH[0.0][1]:.2f}, Nv {TH[EPS][2]/TH[0.0][2]:.3f}")
for name in COUPLINGS:
    a, b = MU[name][0.0], MU[name][EPS]
    xi = np.sqrt(G[name]*C33*1e9*1e-30/c.e/(KB*T0))
    tau = [1e11*MU[name][e][0]*c.m_e/c.e/TH[e][0] for e in (0.0, EPS)]
    print(f"{name}: effective coupling {xi:.1f} eV; in-plane lifetime "
          f"{tau[0]:.1f} -> {tau[1]:.1f} fs (ratio {tau[1]/tau[0]:.2f})")
    print(f"  in-plane mobility {a[0]:.1f} -> {b[0]:.1f} cm2/Vs (ratio {b[0]/a[0]:.2f})")
    print(f"  c-axis mobility {a[1]:.1f} -> {b[1]:.1f} cm2/Vs (ratio {b[1]/a[1]:.2f})")
print("Strain scan, equal mix: in-plane and c-axis mobility")
for e in STRAINS:
    print(f"  {100*e:5.1f} %: {MU['equal mix'][e][0]:.1f}, "
          f"{MU['equal mix'][e][1]:.1f} cm2/Vs")
print(f"Polar inputs: phonon {W_LO} eV, permittivities {EPS_INF}, {EPS_S} (relative)")
print(f"Impurity inputs: ions {N_ION:.1e} cm^-3, holes {P_HOLE:.1e} cm^-3")
for label, d in (("with polar-optical", POP), ("with polar + impurity", ALL),
                 ("acoustic at 425 K", HOT)):
    a, b = d[0.0], d[EPS]
    print(f"{label}, equal mix: in-plane {a[0]:.1f} -> {b[0]:.1f}, "
          f"c-axis {a[1]:.1f} -> {b[1]:.1f} cm2/Vs")
    print(f"  strain ratios: in-plane {b[0]/a[0]:.2f}, c-axis {b[1]/a[1]:.2f}")
print(f"Degeneracy p/Nv: {P_HOLE/TH[0.0][2]:.4f} unstrained, "
      f"{P_HOLE/TH[EPS][2]:.4f} at 2 %")
print(f"Biaxial stress at 2 %: {MBI*EPS:.2f} GPa; surface energy {GAMMA_S:.1f} J/m2")
print(f"Thickness where strain energy pays for two surfaces: {h_crack:.1f} nm")
print(f"Solver checks: one-band mobility {mu_one[0]:.1f} vs closed {mu_closed:.1f} cm2/Vs")
print(f"  largest shell-rate difference {100*shell_error:.2f} %; "
      f"relative in-scattering current {in_scatter:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Inputs: L1,M1,M2,L2,M3,N2 = (-5.5, -0.5, -0.5, -5.9, -0.5, -4.5) hbar^2/2m0
Crystal field 0.020 eV, spin-orbit 0.017 eV, D3 6.0 eV, D4 -3.0 eV
C11,C12,C13,C33 = 390,145,105,400 GPa; T = 300 K
s-p model: Ep 18.0 eV, Eg 3.4 eV, curvature along lobe -4.29 hbar^2/2m0
Strain at order reversal: 0.219 %
Strain 0.0 %: crystal field 0.0200 eV, top-state Z weight 0.0000
  band-edge mass: in-plane 0.334 m0, c-axis 2.000 m0
Strain 2.0 %: crystal field -0.1630 eV, top-state Z weight 0.9978
  band-edge mass: in-plane 1.978 m0, c-axis 0.170 m0
Unstrained in-plane inverse masses at k=0.25/angstrom: 0.50, 0.50, 5.50 1/m0
Strain 0.0 %: thermal inverse mass in-plane 0.641, c-axis 0.630 1/m0; Nv 8.37e+19 cm^-3
Strain 2.0 %: thermal inverse mass in-plane 0.476, c-axis 3.351 1/m0; Nv 2.68e+19 cm^-3
Ratios at 2 %: inverse mass in-plane 0.743, c-axis 5.32, Nv 0.320
hydrostatic: effective coupling 18.6 eV; in-plane lifetime 26.6 -> 36.0 fs (ratio 1.35)
  in-plane mobility 30.0 -> 30.2 cm2/Vs (ratio 1.01)
  c-axis mobility 26.9 -> 245.3 cm2/Vs (ratio 9.11)
shear: effective coupling 20.3 eV; in-plane lifetime 26.6 -> 73.0 fs (ratio 2.75)
  in-plane mobility 30.0 -> 61.2 cm2/Vs (ratio 2.04)
  c-axis mobility 26.2 -> 490.9 cm2/Vs (ratio 18.76)
equal mix: effective coupling 19.1 eV; in-plane lifetime 26.6 -> 48.2 fs (ratio 1.81)
  in-plane mobility 30.0 -> 40.4 cm2/Vs (ratio 1.35)
  c-axis mobility 26.8 -> 327.6 cm2/Vs (ratio 12.23)
Strain scan, equal mix: in-plane and c-axis mobility
   -2.0 %: 43.1, 25.1 cm2/Vs
    0.0 %: 30.0, 26.8 cm2/Vs
    0.5 %: 27.9, 69.1 cm2/Vs
    1.0 %: 34.1, 189.1 cm2/Vs
    2.0 %: 40.4, 327.6 cm2/Vs
Polar inputs: phonon 0.091 eV, permittivities 5.3, 9.5 (relative)
Impurity inputs: ions 1.0e+18 cm^-3, holes 5.0e+17 cm^-3
with polar-optical, equal mix: in-plane 19.8 -> 25.9, c-axis 17.9 -> 210.1 cm2/Vs
  strain ratios: in-plane 1.31, c-axis 11.74
with polar + impurity, equal mix: in-plane 15.8 -> 17.4, c-axis 14.8 -> 133.0 cm2/Vs
  strain ratios: in-plane 1.10, c-axis 8.96
acoustic at 425 K, equal mix: in-plane 16.9 -> 22.5, c-axis 16.4 -> 161.7 cm2/Vs
  strain ratios: in-plane 1.34, c-axis 9.88
Degeneracy p/Nv: 0.0060 unstrained, 0.0186 at 2 %
Biaxial stress at 2 %: 9.60 GPa; surface energy 2.0 J/m2
Thickness where strain energy pays for two surfaces: 20.8 nm
Solver checks: one-band mobility 253.7 vs closed 253.1 cm2/Vs
  largest shell-rate difference 0.08 %; relative in-scattering current 2.6e-13
ALL CHECKS PASSED
```
